# Raman selection rules for backscattering from zincblende (001), (110) and (111) faces: verification in Python

```python
# RESULT UNDER TEST: in exact backscattering from zincblende, a (001) face shows
# only LO phonons, a (110) face only TO phonons, and a (111) face both.
# Symbols: n = surface normal; q = phonon wavevector direction;
# raman[i,j,k] = change of susceptibility jk per displacement along i, scaled so
# that its xyz element is 1; L, T = LO and TO strengths summed over two incident
# and two scattered polarizations, in units of the squared Raman constant;
# s = nx^2 ny^2 + ny^2 nz^2 + nz^2 nx^2 and p = nx ny nz.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(7)


def unit(vector):
    vector = np.asarray(vector, dtype=float)
    return vector / np.sqrt(vector @ vector)


def transverse_pair(direction):
    helper = np.zeros(3)
    helper[np.argmin(np.abs(direction))] = 1.0
    first = unit(np.cross(direction, helper))
    return np.array([first, np.cross(direction, first)])


# --- Tensor form from symmetry: average over the 24 operations of Td ---
abs_eps = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    abs_eps[perm] = 1.0
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            operations.append(np.diag(signs) @ np.eye(3)[list(perm)])
projector = sum(np.kron(np.kron(g, g), g) for g in operations) / len(operations)
invariants = np.trace(projector)
direction27 = abs_eps.ravel() / np.sqrt(6)
assert len(operations) == 24 and abs(invariants - 1) < 1e-12
assert np.allclose(projector, np.outer(direction27, direction27), atol=1e-12)

# --- Tensor form from a microscopic model: four polarizable bonds ---
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def bond_polarizability(displacement):
    total = np.zeros((3, 3))
    for bond in bonds:
        vector = bond + displacement
        length = np.sqrt(vector @ vector)
        along = np.outer(vector, vector) / length**2
        total += 3 * length**3 * along + length**1.5 * (np.eye(3) - along)
    return total


step = 1e-4
raman = np.array([(bond_polarizability(step * axis)
                   - bond_polarizability(-step * axis)) / (2 * step)
                  for axis in np.eye(3)])
assert abs(raman[0, 1, 2]) > 0.1
raman = raman / raman[0, 1, 2]
assert np.allclose(raman, abs_eps, atol=1e-6)


# --- Intensities from the definition, using the bond-model tensor ---
def intensities(e_in, e_out, q):
    v = np.einsum('mjk,j,k->m', raman, e_out, e_in)
    return (v @ q)**2, np.sum((transverse_pair(q) @ v)**2)


def summed_strengths(k_in, k_out):
    q = unit(k_in - k_out)
    v = np.einsum('mjk,sj,ik->sim', raman,
                  transverse_pair(k_out), transverse_pair(k_in))
    return np.sum((v @ q)**2), np.sum((v @ transverse_pair(q).T)**2)


def face_strengths(n):
    return summed_strengths(-n, n)


# --- Polarization laws on the three faces ---
faces = {
    '001': (unit([0, 0, 1]), unit([1, 0, 0]), unit([0, 1, 0])),
    '110': (unit([1, 1, 0]), unit([0, 0, 1]), unit([1, -1, 0])),
    '111': (unit([1, 1, 1]), unit([1, -1, 0]), unit([1, 1, -2])),
}
laws = {
    '001': lambda a, b: (np.sin(a + b)**2, 0.0),
    '110': lambda a, b: (0.0, (np.sin(a) * np.sin(b))**2 + np.sin(a + b)**2),
    '111': lambda a, b: (np.cos(a - b)**2 / 3, 2 / 3),
}
for name, (n, axis1, axis2) in faces.items():
    for angle_in, angle_out in rng.uniform(0, 2 * np.pi, (40, 2)):
        e_in = np.cos(angle_in) * axis1 + np.sin(angle_in) * axis2
        e_out = np.cos(angle_out) * axis1 + np.sin(angle_out) * axis2
        assert np.allclose(intensities(e_in, e_out, n),
                           laws[name](angle_in, angle_out), atol=1e-6)


# --- General face: closed forms, and the only faces where a line vanishes ---
def closed_strengths(n):
    x2, y2, z2 = n**2
    s, p2 = x2 * y2 + y2 * z2 + z2 * x2, x2 * y2 * z2
    return 2 - 8 * s + 36 * p2, 12 * s - 36 * p2


for _ in range(100):
    n = unit(rng.normal(size=3))
    assert np.allclose(face_strengths(n), closed_strengths(n), atol=1e-6)

x, y, z = sp.symbols('x y z', real=True)
s_sym = x**2 * y**2 + y**2 * z**2 + z**2 * x**2
positive_sum = (x**2 * y**2 * (1 - z**2) + y**2 * z**2 * (1 - x**2)
                + z**2 * x**2 * (1 - y**2))
assert sp.expand(12 * s_sym - 36 * (x * y * z)**2 - 12 * positive_sum) == 0


def sphere(angles):
    polar, azimuth = angles
    return np.array([np.sin(polar) * np.cos(azimuth),
                     np.sin(polar) * np.sin(azimuth), np.cos(polar)])


zero_counts = []
for which, expected in ((0, [0, np.sqrt(0.5), np.sqrt(0.5)]), (1, [0, 0, 1])):
    hits = 0
    for _ in range(24):
        start = [np.arccos(rng.uniform(-1, 1)), rng.uniform(0, 2 * np.pi)]
        found = minimize(lambda t: face_strengths(sphere(t))[which], start)
        if found.fun < 1e-8:
            hits += 1
            assert np.allclose(np.sort(np.abs(sphere(found.x))), expected,
                               atol=1e-3)
    assert hits >= 5
    zero_counts.append(hits)


# --- Finite light cones: independent incident and collected rays ---
# Absorption and angle-dependent surface transmission are neglected here.
def cone_strengths(n, half_angle):
    nodes, weights = np.polynomial.legendre.leggauss(4)
    cosines = 1 - (1 - np.cos(half_angle)) * (nodes + 1) / 2
    t1, t2 = transverse_pair(n)
    rays = []
    for c, weight in zip(cosines, weights / 2):
        for azimuth in 2 * np.pi * np.arange(8) / 8:
            side = np.cos(azimuth) * t1 + np.sin(azimuth) * t2
            rays.append((c * n + np.sqrt(1 - c * c) * side, weight / 8))
    total = np.zeros(2)
    for ray_in, w_in in rays:
        for ray_out, w_out in rays:
            total += w_in * w_out * np.array(summed_strengths(-ray_in, ray_out))
    return total


small = 0.02
cone_L, cone_T = cone_strengths(faces['001'][0], small)
assert abs(cone_T / cone_L / (1.75 * small**2) - 1) < 5e-3
cone_L, cone_T = cone_strengths(faces['110'][0], small)
assert abs(cone_L / cone_T / (0.625 * small**2) - 1) < 5e-3
for azimuth in (0.0, 0.4, np.pi / 4):
    tilt_L, tilt_T = face_strengths(sphere([small, azimuth]))
    assert abs(tilt_T / tilt_L / (6 * small**2) - 1) < 5e-3

# --- Worked example: GaAs-like wafers, rough typical parameters ---
wavelength_nm, index, extinction = 532.0, 4.1, 0.3
lo_cm, to_cm, eps_inf = 292.0, 268.0, 11.0
lattice_nm, mass_ratio, e1_gap_eV = 0.565, 0.067, 2.9
temperature_K, constant_ratio = 300.0, 1.7
aperture, miscut_deg = 0.5, 4.0


def stokes_factor(wavenumber_cm):
    ratio = (const.h * const.c * 100 * wavenumber_cm
             / (const.k * temperature_K))
    return 1 / (-np.expm1(-ratio)) / wavenumber_cm


thermal_ratio = stokes_factor(lo_cm) / stokes_factor(to_cm)
strength_ratio = constant_ratio * thermal_ratio

print('Invariant third-rank tensors under Td: %.0f' % invariants)
print('Searches ending at L=0 (all {110}): %d of 24' % zero_counts[0])
print('Searches ending at T=0 (all {001}): %d of 24' % zero_counts[1])
print('Laser %.0f nm, index %.1f, extinction %.1f'
      % (wavelength_nm, index, extinction))
print('LO %.0f cm^-1, TO %.0f cm^-1, eps_inf %.0f' % (lo_cm, to_cm, eps_inf))
print('Lattice constant %.3f nm, electron mass %.3f m0'
      % (lattice_nm, mass_ratio))
print('Temperature %.0f K, assumed (dL/dT)^2 = %.1f'
      % (temperature_K, constant_ratio))
print('Thermal and amplitude factor LO/TO: %.3f' % thermal_ratio)
print('Strength ratio r = LO/TO: %.3f' % strength_ratio)
print('Face, in/out fields: LO factor, TO factor, LO signal (r x factor)')
settings = [
    ('001', '[100]/[100]', [1, 0, 0], [1, 0, 0]),
    ('001', '[100]/[010]', [1, 0, 0], [0, 1, 0]),
    ('001', '[110]/[110]', [1, 1, 0], [1, 1, 0]),
    ('110', '[001]/[001]', [0, 0, 1], [0, 0, 1]),
    ('110', '[1-10]/[1-10]', [1, -1, 0], [1, -1, 0]),
    ('110', '[1-10]/[001]', [1, -1, 0], [0, 0, 1]),
    ('111', '[1-10]/[1-10]', [1, -1, 0], [1, -1, 0]),
    ('111', '[1-10]/[11-2]', [1, -1, 0], [1, 1, -2]),
]
for name, label, e_in, e_out in settings:
    lo, to = intensities(unit(e_in), unit(e_out), faces[name][0])
    print('(%s) %-14s %.4f  %.4f  %.4f'
          % (name, label, lo, to, strength_ratio * lo))
print('Face, polarization sums: L, T, LO signal r x L')
for name in faces:
    L, T = face_strengths(faces[name][0])
    print('(%s) %.4f  %.4f  %.4f' % (name, L, T, strength_ratio * L))
lo, to = intensities(faces['111'][1], faces['111'][1], faces['111'][0])
print('(111) parallel fields, LO/TO signal: %.3f' % (strength_ratio * lo / to))

# --- Neglected effects at the example's own numbers ---
miscut = np.radians(miscut_deg)
L, T = face_strengths(sphere([miscut, np.pi / 4]))
print('Miscut %.1f deg from (001) towards [110]' % miscut_deg)
print('  T/L: %.5f, small-angle law %.5f' % (T / L, 6 * miscut**2))
print('  TO/LO signal: %.2f %%' % (100 * T / L / strength_ratio))
theta = np.arcsin(aperture / index)
print('Aperture %.2f: internal half-angle %.2f deg = %.4f rad'
      % (aperture, np.degrees(theta), theta))
L, T = cone_strengths(faces['001'][0], theta)
print('  (001) T/L: %.5f, small-angle law %.5f' % (T / L, 1.75 * theta**2))
print('  (001) TO/LO signal: %.2f %%' % (100 * T / L / strength_ratio))
L, T = cone_strengths(faces['110'][0], theta)
print('  (110) L/T: %.5f, small-angle law %.5f' % (L / T, 0.625 * theta**2))
print('  (110) LO/TO signal: %.2f %%' % (100 * L / T * strength_ratio))

q_per_nm = 4 * np.pi * index / wavelength_nm
q_cm = 2 * index / (wavelength_nm * 1e-7)
print('Phonon wavevector q: %.4f nm^-1' % q_per_nm)
print('q/(2 pi/a): %.4f, q a: %.4f'
      % (q_per_nm * lattice_nm / (2 * np.pi), q_per_nm * lattice_nm))
print('Probing depth (two-way 1/e): %.1f nm'
      % (wavelength_nm / (8 * np.pi * extinction)))

# Lower polariton branch from eps(w) w^2 = (c q)^2, all in wavenumbers
b = eps_inf * lo_cm**2 + q_cm**2
polariton_sq = (2 * q_cm**2 * to_cm**2
                / (b + np.sqrt(b**2 - 4 * eps_inf * q_cm**2 * to_cm**2)))
polariton_shift = to_cm - np.sqrt(polariton_sq)
estimate = eps_inf * (lo_cm**2 - to_cm**2) * to_cm / (2 * q_cm**2)
assert abs(polariton_shift / estimate - 1) < 1e-3
print('Polariton lowering of TO: %.2e cm^-1' % polariton_shift)
laser_cm = 1e7 / wavelength_nm
fourth_power = 1 - ((laser_cm - lo_cm) / (laser_cm - to_cm))**4
print('Fourth-power frequency factor, LO below TO by: %.2f %%'
      % (100 * fourth_power))
photon_eV = const.h * const.c / (wavelength_nm * 1e-9) / const.e
print('Photon energy %.3f eV; below rough E1 gap %.1f eV by %.2f eV'
      % (photon_eV, e1_gap_eV, e1_gap_eV - photon_eV))

# Coupled modes from the small-q electron response in an undepleted crystal; at
# the higher density the response at the real q puts the upper mode well above
# the value printed here.
for density_cm3 in (1e16, 1e18):
    plasma_rad = np.sqrt(density_cm3 * 1e6 * const.e**2
                         / (const.epsilon_0 * eps_inf * mass_ratio * const.m_e))
    plasma_cm = plasma_rad / (2 * np.pi * const.c * 100)

    def dielectric(w):
        return (1 + (lo_cm**2 - to_cm**2) / (to_cm**2 - w**2)
                - plasma_cm**2 / w**2)

    upper = brentq(dielectric, to_cm + 1e-6, 5000.0)
    half_sum = (lo_cm**2 + plasma_cm**2) / 2
    closed = np.sqrt(half_sum + np.sqrt(half_sum**2 - (plasma_cm * to_cm)**2))
    assert abs(upper - closed) < 1e-6
    print('Electrons %.0e cm^-3: plasma %.1f cm^-1, small-q upper LO mode %.1f cm^-1'
          % (density_cm3, plasma_cm, upper))

print('every check passed')
```

Output:

```
Invariant third-rank tensors under Td: 1
Searches ending at L=0 (all {110}): 24 of 24
Searches ending at T=0 (all {001}): 24 of 24
Laser 532 nm, index 4.1, extinction 0.3
LO 292 cm^-1, TO 268 cm^-1, eps_inf 11
Lattice constant 0.565 nm, electron mass 0.067 m0
Temperature 300 K, assumed (dL/dT)^2 = 1.7
Thermal and amplitude factor LO/TO: 0.881
Strength ratio r = LO/TO: 1.498
Face, in/out fields: LO factor, TO factor, LO signal (r x factor)
(001) [100]/[100]    0.0000  0.0000  0.0000
(001) [100]/[010]    1.0000  0.0000  1.4980
(001) [110]/[110]    1.0000  0.0000  1.4980
(110) [001]/[001]    0.0000  0.0000  0.0000
(110) [1-10]/[1-10]  0.0000  1.0000  0.0000
(110) [1-10]/[001]   0.0000  1.0000  0.0000
(111) [1-10]/[1-10]  0.3333  0.6667  0.4993
(111) [1-10]/[11-2]  0.0000  0.6667  0.0000
Face, polarization sums: L, T, LO signal r x L
(001) 2.0000  0.0000  2.9960
(110) 0.0000  3.0000  0.0000
(111) 0.6667  2.6667  0.9987
(111) parallel fields, LO/TO signal: 0.749
Miscut 4.0 deg from (001) towards [110]
  T/L: 0.02955, small-angle law 0.02924
  TO/LO signal: 1.97 %
Aperture 0.50: internal half-angle 7.00 deg = 0.1223 rad
  (001) T/L: 0.02635, small-angle law 0.02616
  (001) TO/LO signal: 1.76 %
  (110) L/T: 0.00931, small-angle law 0.00934
  (110) LO/TO signal: 1.39 %
Phonon wavevector q: 0.0968 nm^-1
q/(2 pi/a): 0.0087, q a: 0.0547
Probing depth (two-way 1/e): 70.6 nm
Polariton lowering of TO: 8.34e-04 cm^-1
Fourth-power frequency factor, LO below TO by: 0.52 %
Photon energy 2.331 eV; below rough E1 gap 2.9 eV by 0.57 eV
Electrons 1e+16 cm^-3: plasma 34.9 cm^-1, small-q upper LO mode 292.3 cm^-1
Electrons 1e+18 cm^-3: plasma 348.9 cm^-1, small-q upper LO mode 384.5 cm^-1
every check passed
```
